**Off-diagonal Mueller blocks from an achiral uniaxial crystal**

The program shows that an achiral uniaxial half-space can produce nonzero off-diagonal Mueller blocks when its optic axis c leaves the incidence plane. Here `eo` and `ee` are the ordinary and extraordinary permittivities, `ko` and `ke` the z wavevectors of the two crystal waves in units of ω/c, `d` the determinant of the incident-amplitude matrix, and `chi` the chiral coupling. On 60 random transparent and absorbing cases it asserts that the closed reflection formulas agree with a six-component Maxwell eigenproblem and numerical boundary matching. It also asserts the Mueller block formulas against a simulated measurement with four input polarizations. Further assertions cover the symmetry positions where both cross amplitudes vanish, the isolated zero of `r_sp`, and the sign reversal of the blocks under a mirror. For the transparent example the output gives `r_ps` = 0.0201 and `r_sp` = −0.0046; with absorption all eight block elements are nonzero. The rotation-averaged blocks of the absorbing crystal vanish within 1e-10 for `chi` = 0, and their largest element reaches 3.9e-5 of M11 for `chi` = 1e-4.

## Verification by program

```python
"""
Result under test: an achiral uniaxial half-space has nonzero off-diagonal
Mueller blocks when its optic axis c leaves the incidence plane xz, except for
c along y (and, at normal incidence, for c_x = 0). Closed reflection formulas:
  r_ps =  eo*cy*(ko-ke)*(ko*cx + q*cz)/(2*C*d)
  r_sp = -eo*cy*(ko-ke)*(ko*cx - q*cz)/(2*C*d)
eo, ee: ordinary and extraordinary permittivity; q, C: sine and cosine of the
incidence angle; ko, ke: z wavevectors of the two crystal waves in units of
omega/c; d: determinant of the incident-amplitude matrix. First index of r is
the outgoing polarization. Time factor exp(-i omega t), Gaussian fields,
(p, s, k) right-handed. chi: chirality, D = eps E + i chi H, B = H - i chi E.
The independent road is a six-component Maxwell eigenproblem.
"""
import numpy as np
from scipy.optimize import brentq


def axis(tilt_deg, azimuth_deg):
    b, f = np.radians([tilt_deg, azimuth_deg])
    return np.array([np.sin(b)*np.cos(f), np.sin(b)*np.sin(f), np.cos(b)])


def permittivity(no, ne, c):
    return no**2*np.eye(3) + (ne**2 - no**2)*np.outer(c, c)


def curl_matrix(v):
    x, y, z = v
    k = np.array([[0, -z, y], [z, 0, -x], [-y, x, 0]], dtype=complex)
    zero = np.zeros((3, 3))
    return np.block([[zero, -k], [k, zero]])


def maxwell_reflection(eps, theta, chi=0.0):
    """Jones matrix [[pp, ps], [sp, ss]] and forward z wavevectors."""
    q, C = np.sin(theta), np.cos(theta)
    one = np.eye(3)
    material = np.block([[eps, 1j*chi*one], [-1j*chi*one, one]])
    w, V = np.linalg.eig(np.linalg.solve(
        material - q*curl_matrix((1, 0, 0)), curl_matrix((0, 0, 1))))
    flux = np.real(V[0]*V[4].conj() - V[1]*V[3].conj())
    forward = (abs(w) > 1e-3) & (flux > 0)
    assert forward.sum() == 2
    w, V = w[forward], V[:, forward]

    def vacuum(k, e):
        return np.concatenate([e, np.cross(k, e)])
    k_in, k_out = np.array([q, 0, C]), np.array([q, 0, -C])
    s = np.array([0.0, 1.0, 0.0])
    incident = np.column_stack([vacuum(k_in, np.array([C, 0, -q])),
                                vacuum(k_in, s)])
    reflected = np.column_stack([vacuum(k_out, np.array([-C, 0, -q])),
                                 vacuum(k_out, s)])
    tangential = [0, 1, 3, 4]
    system = np.hstack([reflected, -V])[tangential]
    return np.linalg.solve(system, -incident[tangential])[:2], 1/w


def closed_reflection(no, ne, c, theta):
    """Closed formulas; returns Jones matrix, ko, ke and determinant d."""
    cx, cy, cz = c
    q, C = np.sin(theta), np.cos(theta)
    eo, ee = complex(no)**2, complex(ne)**2
    ko = np.sqrt(eo - q*q)
    exx, exz, ezz = (eo + (ee-eo)*cx*cx, (ee-eo)*cx*cz, eo + (ee-eo)*cz*cz)
    ke = (-q*exz + np.sqrt((q*exz)**2 - ezz*(q*q*exx - eo*ee)))/ezz
    ex = np.array([-ko*cy, eo*cx - q*(q*cx + ke*cz)])
    ey = np.array([ko*cx - q*cz, eo*cy])
    hy = np.array([-eo*cy, eo*(ke*cx - q*cz)])
    kz = np.array([ko, ke])
    ap, bp = (hy + ex/C)/2, (hy - ex/C)/2
    a_s, b_s = (1 + kz/C)*ey/2, (1 - kz/C)*ey/2
    d = ap[0]*a_s[1] - ap[1]*a_s[0]
    common = eo*cy*(ko - ke)/(2*C*d)
    pp = (bp[0]*a_s[1] - bp[1]*a_s[0])/d
    ss = (b_s[1]*ap[0] - b_s[0]*ap[1])/d
    jones = np.array([[pp, common*(ko*cx + q*cz)],
                      [-common*(ko*cx - q*cz), ss]])
    return jones, ko, ke, d


def stokes(e):
    p, s = e
    cross = p*np.conj(s)
    return np.array([abs(p)**2 + abs(s)**2, abs(p)**2 - abs(s)**2,
                     2*cross.real, -2*cross.imag])


def mueller(jones):
    """Simulated measurement with four known input polarizations."""
    h = 1/np.sqrt(2)
    inputs = [np.array(v, dtype=complex)
              for v in ((1, 0), (0, 1), (h, h), (h, 1j*h))]
    s_in = np.column_stack([stokes(v) for v in inputs])
    s_out = np.column_stack([stokes(jones @ v) for v in inputs])
    return s_out @ np.linalg.inv(s_in)


def blocks(m):
    return np.concatenate([m[:2, 2:].ravel(), m[2:, :2].ravel()])


def cross_size(j):
    return max(abs(j[0, 1]), abs(j[1, 0]))


# Closed formulas, crystal waves and Mueller blocks on random cases.
rng = np.random.default_rng(4)
worst = 0.0
for trial in range(60):
    loss = 0.0 if trial % 2 else 1.0
    no = rng.uniform(1.3, 2.0) + 1j*loss*rng.uniform(0.05, 0.3)
    ne = no + rng.choice([-1, 1])*rng.uniform(0.1, 0.25)
    c = axis(rng.uniform(10, 85), rng.uniform(0, 360))
    th = np.radians(rng.uniform(5, 75))
    eps = permittivity(no, ne, c)
    jn, kn = maxwell_reflection(eps, th)
    jc, ko, ke, d = closed_reflection(no, ne, c, th)
    worst = max(worst, np.max(abs(jn - jc)))
    assert min(abs(kn - ko)) < 1e-8 and min(abs(kn - ke)) < 1e-8
    for kz, kind in ((ko, "o"), (ke, "e")):
        k = np.array([np.sin(th), 0, kz])
        e = np.cross(k, c) if kind == "o" else no**2*c - (k @ c)*k
        residual = k*(k @ e) - (k @ k)*e + eps @ e
        assert np.max(abs(residual)) < 1e-10
    m = mueller(jn)
    (pp, ps), (sp, ss) = jn
    u, v = pp*np.conj(ps), sp*np.conj(ss)
    g, h = pp*np.conj(sp), ps*np.conj(ss)
    predicted = np.array([(u+v).real, (u+v).imag, (u-v).real, (u-v).imag,
                          (g+h).real, (g-h).real, -(g+h).imag, -(g-h).imag])
    assert np.allclose(blocks(m), predicted, atol=1e-11)
    total = 2*(abs(pp)**2 + abs(ss)**2)*(abs(ps)**2 + abs(sp)**2)
    assert np.isclose(np.sum(blocks(m)**2), total, rtol=1e-8, atol=1e-14)
assert worst < 1e-8

# Worked example.
theta_deg, tilt, azimuth = 50.0, 45.0, 30.0
theta = np.radians(theta_deg)
clear = (1.6, 1.8)
lossy = (1.6 + 0.1j, 1.8 + 0.2j)
c0 = axis(tilt, azimuth)


def numerical(pair, c, chi=0.0, angle=theta):
    return maxwell_reflection(permittivity(*pair, c), angle, chi)[0]


print(f"incidence, tilt, azimuth (deg): {theta_deg:.1f} {tilt:.1f} {azimuth:.1f}")
print("optic axis c (dimensionless):", np.round(c0, 5))
matrices = {}
for name, pair in (("transparent", clear), ("absorbing", lossy)):
    j = numerical(pair, c0)
    _, ko, ke, d = closed_reflection(*pair, c0, theta)
    m = mueller(j)
    matrices[name] = m
    print(f"{name}: n_o = {pair[0]}, n_e = {pair[1]}")
    print(f"  kappa_o, kappa_e (omega/c): {ko:.5f} {ke:.5f}")
    print(f"  determinant d (dimensionless): {d:.5f}")
    print(f"  r_pp, r_ps (dimensionless): {j[0,0]:.6f} {j[0,1]:.6f}")
    print(f"  r_sp, r_ss (dimensionless): {j[1,0]:.6f} {j[1,1]:.6f}")
    print(f"  M11 (reflectance, unpolarized): {m[0,0]:.6f}")
    print("  Mueller matrix / M11 (dimensionless):")
    for row in m/m[0, 0]:
        print("   ", " ".join(f"{x:9.5f}" for x in row + 0.0))
    print(f"  root sum of squares, 8 block elements / M11: "
          f"{np.linalg.norm(blocks(m))/m[0,0]:.5f}")
circular = [(0, 3), (1, 3), (3, 0), (3, 1)]
assert max(abs(matrices["transparent"][i]) for i in circular) < 1e-10
assert min(abs(blocks(matrices["absorbing"]))) > 1e-6

# Symmetry positions where both cross amplitudes must vanish.
for pair in (clear, lossy):
    assert cross_size(numerical(pair, axis(tilt, 0))) < 1e-10
    assert cross_size(numerical(pair, axis(90, 90))) < 1e-10
    assert cross_size(numerical(pair, axis(tilt, 90), angle=0.0)) < 1e-10
    assert cross_size(numerical(pair, axis(tilt, 30), angle=0.0)) > 1e-3
    j90 = numerical(pair, axis(tilt, 90))
    assert abs(j90[0, 1]) > 1e-4 and abs(j90[0, 1] - j90[1, 0]) < 1e-10
    jflat = numerical(pair, axis(90, 30))
    assert abs(jflat[0, 1]) > 1e-4 and abs(jflat[0, 1] + jflat[1, 0]) < 1e-10
assert cross_size(numerical((1.6, 1.6 + 1e-5), c0)) < 1e-5

# Only one cross amplitude vanishes at this special azimuth.
q = np.sin(theta)
ko_clear = np.sqrt(clear[0]**2 - q*q)
special = np.degrees(np.arccos(q/(ko_clear*np.tan(np.radians(tilt)))))
j = numerical(clear, axis(tilt, special))
block_size = np.linalg.norm(blocks(mueller(j)))/mueller(j)[0, 0]
assert abs(j[1, 0]) < 1e-10 and abs(j[0, 1]) > 1e-3 and block_size > 1e-3
print(f"transparent, azimuth with r_sp = 0 (deg): {special:.4f}")
print(f"  r_ps there: {j[0,1].real:.6f}; block size / M11: {block_size:.5f}")

# Mirror behaviour and azimuth scan.
print("absorbing crystal: azimuth (deg), M13/M11, M14/M11")
for f in (-60, -30, 0, 30, 60, 90):
    m = mueller(numerical(lossy, axis(tilt, f)))
    mirror = mueller(numerical(lossy, axis(tilt, -f)))
    assert np.allclose(blocks(m), -blocks(mirror), atol=1e-10)
    assert np.allclose(m[:2, :2], mirror[:2, :2], atol=1e-10)
    assert np.allclose(m[2:, 2:], mirror[2:, 2:], atol=1e-10)
    print(f"  {f:4d} {m[0,2]/m[0,0]:10.6f} {m[0,3]/m[0,0]:10.6f}")

# Full-rotation averages without and with material chirality.
chi = 1e-4
averages = []
for strength in (0.0, chi):
    rows = []
    for f in np.arange(7.5, 360, 15):
        m = mueller(numerical(lossy, axis(tilt, f), strength))
        rows.append(blocks(m)/m[0, 0])
    averages.append(np.max(abs(np.mean(rows, axis=0))))
assert averages[0] < 1e-10 and averages[1] > 1e-6
print(f"chirality chi (dimensionless): {chi:.1e}")
print("largest rotation-averaged block element / M11, absorbing crystal:")
print(f"  chi = 0: below 1e-10 is {averages[0] < 1e-10}; "
      f"with chi: {averages[1]:.3e}")

# Isotropic chiral half-space and the azimuth error that imitates its size.
jchi = maxwell_reflection(clear[0]**2*np.eye(3), theta, chi)[0]
assert abs(jchi[0, 1] + jchi[1, 0]) < 1e-10
assert abs(jchi[0, 1].real) < 1e-10 and abs(jchi[0, 1].imag) > 1e-7
target = abs(jchi[0, 1])


def excess(f):
    return abs(closed_reflection(*clear, axis(tilt, f), theta)[0][0, 1]) - target


same = brentq(excess, 1e-7, 5.0, xtol=1e-13)
assert np.isclose(abs(numerical(clear, axis(tilt, same))[0, 1]), target,
                  rtol=1e-5)
ratio = abs(numerical(clear, c0)[0, 1])/target
print(f"isotropic chiral medium, n = {clear[0]}: |r_ps| = {target:.4e}")
print(f"  |r_ps| of achiral transparent example / this value: {ratio:.1f}")
print(f"  azimuth error giving the same |r_ps| (deg): {same:.5f}")
print("OK")
```

Output:

```
incidence, tilt, azimuth (deg): 50.0 45.0 30.0
optic axis c (dimensionless): [0.61237 0.35355 0.70711]
transparent: n_o = 1.6, n_e = 1.8
  kappa_o, kappa_e (omega/c): 1.40470+0.00000j 1.43766+0.00000j
  determinant d (dimensionless): -1.61815+0.00000j
  r_pp, r_ps (dimensionless): 0.091117+0.000000j 0.020106+0.000000j
  r_sp, r_ss (dimensionless): -0.004568+0.000000j -0.379674+0.000000j
  M11 (reflectance, unpolarized): 0.076440
  Mueller matrix / M11 (dimensionless):
      1.00000  -0.89112   0.04666   0.00000
     -0.88610   0.99444   0.00128  -0.00000
     -0.10531   0.09442  -0.45377  -0.00000
      0.00000   0.00000   0.00000  -0.45137
  root sum of squares, 8 block elements / M11: 0.14895
absorbing: n_o = (1.6+0.1j), n_e = (1.8+0.2j)
  kappa_o, kappa_e (omega/c): 1.40575+0.11382j 1.43843+0.13047j
  determinant d (dimensionless): -1.52929-0.58896j
  r_pp, r_ps (dimensionless): 0.091360+0.027801j 0.021362+0.006101j
  r_sp, r_ss (dimensionless): -0.004668-0.002218j -0.382401-0.037047j
  M11 (reflectance, unpolarized): 0.078621
  Mueller matrix / M11 (dimensionless):
      1.00000  -0.88367   0.05073   0.00905
     -0.87773   0.99338   0.00323  -0.00812
     -0.11299   0.10057  -0.45890  -0.09241
      0.01868  -0.02053   0.09193  -0.45602
  root sum of squares, 8 block elements / M11: 0.16243
transparent, azimuth with r_sp = 0 (deg): 56.9518
  r_ps there: 0.025751; block size / M11: 0.18090
absorbing crystal: azimuth (deg), M13/M11, M14/M11
   -60  -0.020681  -0.005078
   -30  -0.050733  -0.009053
     0  -0.000000  -0.000000
    30   0.050733   0.009053
    60   0.020681   0.005078
    90  -0.064667  -0.008424
chirality chi (dimensionless): 1.0e-04
largest rotation-averaged block element / M11, absorbing crystal:
  chi = 0: below 1e-10 is True; with chi: 3.888e-05
isotropic chiral medium, n = 1.6: |r_ps| = 8.5994e-06
  |r_ps| of achiral transparent example / this value: 2338.1
  azimuth error giving the same |r_ps| (deg): 0.01112
OK
```
